# Subthreshold Swing and Drain-Induced Barrier Lowering from a Capacitor Model: verification in Python

```python
# Result under test: for a barrier-top node with gate coupling aG and drain
# coupling aD, the subthreshold swing is ln(10)*kT/(q*aG), and the gate shift
# at constant current per drain volt is aD/aG (drain bias many kT/q).
# psi: node potential (V); barrier: energy above source Fermi level (eV);
# eta: minus barrier/kT; capacitances: F/m^2; current per width: A/m = uA/um.
# The numerical side solves the nonlinear charge balance and integrates the
# ballistic current. GaN parameters are rough typical values.
import numpy as np
from scipy.constants import e, k, hbar, m_e, epsilon_0, pi
from scipy.integrate import quad
from scipy.linalg import eigh_tridiagonal
from scipy.optimize import brentq
from scipy.special import expit

aG, aD = 0.88, 0.035
T0 = 300.0
mass = 0.20 * m_e
oxide_thickness = 1e-9
film_thickness = 3e-9
gate_length = 20e-9
barrier0 = 0.45
threshold_current = 0.01
VD_low, VD_mid, VD_high = 0.05, 0.20, 0.70
gap_GaN, breakdown_GaN = 3.4, 3.0
trap_density = 1e12

CG = 3.9 * epsilon_0 / oxide_thickness
Ctot = CG / aG
CD = aD * Ctot
CS = Ctot - CG - CD
Ctrap = e * trap_density * 1e4
vt = k * T0 / e


def half_density(eta, T=T0, m=mass):
    """Electrons per area in states moving one way, spin included."""
    return m * k * T / (2 * pi * hbar**2) * np.logaddexp(0.0, eta)


def one_way_current(eta, T=T0, m=mass):
    """Ballistic current per width, integrated over transverse momentum."""
    s = np.linspace(-9.0, 9.0, 1801)
    integral = np.sum(np.logaddexp(0.0, eta - s**2)) * (s[1] - s[0])
    k_scale = np.sqrt(2 * m * k * T) / hbar
    return e * k * T * k_scale * integral / (2 * pi**2 * hbar)


def node_potential(VG, VD, T=T0, m=mass, Cit=0.0):
    v = k * T / e
    N0 = 2 * half_density(-barrier0 / v, T, m)

    def imbalance(psi):
        eta = (psi - barrier0) / v
        N = half_density(eta, T, m) + half_density(eta - VD / v, T, m)
        return (CG * (psi - VG) + CD * (psi - VD) + CS * psi
                + Cit * psi + e * (N - N0))
    return brentq(imbalance, -2.0, 2.0, xtol=1e-14)


def current(VG, VD, T=T0, m=mass, Cit=0.0):
    v = k * T / e
    eta = (node_potential(VG, VD, T, m, Cit) - barrier0) / v
    return one_way_current(eta, T, m) - one_way_current(eta - VD / v, T, m)


def swing(VG, VD, **options):
    """Numerical swing in mV per decade."""
    h = 1e-3
    ratio = current(VG + h, VD, **options) / current(VG - h, VD, **options)
    return 1e3 * 2 * h / np.log10(ratio)


def threshold(VD, **options):
    return brentq(lambda VG: np.log(current(VG, VD, **options)
                                    / threshold_current),
                  -0.3, 0.8, xtol=1e-13)


def gate_shift(VD1, VD2, **options):
    """Constant-current gate shift in mV per drain volt."""
    return 1e3 * (threshold(VD1, **options)
                  - threshold(VD2, **options)) / (VD2 - VD1)


# State counting and the Boltzmann current
eta_test = -2.0
k_thermal = np.sqrt(2 * mass * k * T0) / hbar
density_integral = k_thermal**2 / (2 * pi) * quad(
    lambda s: s * expit(eta_test - s**2), 0, 9)[0]
assert abs(density_integral / half_density(eta_test) - 1) < 1e-7
N2 = mass * k * T0 / (pi * hbar**2)
v_thermal = np.sqrt(2 * k * T0 / (pi * mass))
J_prefactor = e * N2 / 2 * v_thermal
assert abs(one_way_current(-12.0) / (J_prefactor * np.exp(-12)) - 1) < 1e-5

# Main results
VG_test = 0.10
S_formula = 1e3 * np.log(10) * vt / aG
S_numeric = swing(VG_test, VD_high)
D_formula = 1e3 * aD / aG
D_numeric = gate_shift(VD_mid, VD_high)
barrier_slope = 1e3 * (node_potential(VG_test, VD_high)
                      - node_potential(VG_test, VD_mid)) / (VD_high - VD_mid)
assert abs(S_numeric / S_formula - 1) < 1e-4
assert abs(D_numeric - D_formula) < 0.1  # finite lower drain bias
assert abs(barrier_slope - 1e3 * aD) < 0.01
assert abs(S_numeric - 68) < 0.5 and abs(D_numeric - 40) < 0.5

# Thermal contribution when the lower drain bias is small
D_low_numeric = gate_shift(VD_low, VD_high)
thermal_term = 1e3 * vt / aG * np.log(
    np.expm1(-VD_high / vt) / np.expm1(-VD_low / vt)) / (VD_high - VD_low)
assert abs(D_low_numeric - D_formula - thermal_term) < 0.02

# Charge and degeneracy near turn-on
VG_near = 0.37
barrier_near = barrier0 - node_potential(VG_near, VD_high)
x_near = np.exp(-barrier_near / vt)
CQ_near = e * N2 / (2 * vt) * expit(-barrier_near / vt)
charge_factor = 1 + CQ_near / Ctot
degeneracy_factor = 1 + x_near / 2**1.5
S_near = swing(VG_near, VD_high)
S_near_formula = S_formula * charge_factor * degeneracy_factor
assert abs(S_near / S_near_formula - 1) < 1e-3  # second order in x
assert S_near > 1.02 * S_formula

# Traps, temperature and mass
S_trap = swing(VG_test, VD_high, Cit=Ctrap)
D_trap = gate_shift(VD_mid, VD_high, Cit=Ctrap)
assert abs(S_trap / (S_formula * (1 + Ctrap / Ctot)) - 1) < 1e-4
assert abs(D_trap - D_numeric) < 0.01
T_hot = 398.15
S_hot = swing(VG_test, VD_high, T=T_hot)
assert abs(S_hot / (S_formula * T_hot / T0) - 1) < 1e-3
S_heavy = swing(VG_test, VD_high, m=2 * mass)
assert abs(S_heavy - S_numeric) < 0.01

# Second subband in a hard-wall film
points = 600
dz = film_thickness / (points + 1)
hop = hbar**2 / (2 * mass * dz**2) / e
levels = eigh_tridiagonal(np.full(points, 2 * hop), np.full(points - 1, -hop),
                          select='i', select_range=(0, 1))[0]
subband_gap = levels[1] - levels[0]
subband_formula = 3 * pi**2 * hbar**2 / (2 * mass * film_thickness**2) / e
assert abs(subband_gap / subband_formula - 1) < 1e-4

# Tunnelling through a symmetric parabolic barrier, height measured from
# Fermi level. Drain bias thins the real barrier on the drain side, which
# raises the current factor and swing further, mainly at 10 nm.
VG_threshold = threshold(VD_high)
barrier_threshold = barrier0 - node_potential(VG_threshold, VD_high)


def barrier_quantum(height, length):
    return hbar * np.sqrt(8 * height * e / mass) / length / e


def tunnel_gain(height, length):
    quantum = barrier_quantum(height, length)
    return quad(lambda u: np.exp(-u) * expit(2 * pi * u * vt / quantum),
                -height / vt, 40, epsabs=1e-11, epsrel=1e-10, limit=300)[0]


tunnel_results = []
for length in (gate_length, gate_length / 2):
    y = barrier_quantum(barrier_threshold, length) / (2 * vt)
    gain = tunnel_gain(barrier_threshold, length)
    assert abs(gain / (y / np.sin(y)) - 1) < 1e-3
    h = 1e-3
    slope = np.log(tunnel_gain(barrier_threshold + h, length)
                   / tunnel_gain(barrier_threshold - h, length)) / (2 * h)
    factor = 1 / (1 - vt * slope)
    slope_formula = (1 - y / np.tan(y)) / (2 * barrier_threshold)
    assert abs(factor * (1 - vt * slope_formula) - 1) < 2e-3
    tunnel_results.append((length, gain, S_formula * factor))

# Field, band overlap and tolerable gate leakage
band_drop = VD_high + barrier_threshold
drain_field = band_drop / (gate_length / 2) / 1e8
assert drain_field < breakdown_GaN and band_drop < gap_GaN
I_zero = current(0.0, VD_high)
leak_limit = 0.01 * I_zero / gate_length / 1e4

print(f"gate coupling: {aG:.3f}; drain coupling: {aD:.3f} (no unit)")
print(f"source coupling: {CS / Ctot:.3f} (no unit)")
print(f"temperature: {T0:.0f} K; thermal voltage: {1e3 * vt:.3f} mV")
print(f"ideal swing at unit gate coupling: {S_formula * aG:.2f} mV/decade")
print(f"GaN mass, rough: {mass / m_e:.2f} m0")
print(f"equivalent oxide thickness: {oxide_thickness * 1e9:.1f} nm")
print(f"film thickness: {film_thickness * 1e9:.1f} nm")
print(f"gate length: {gate_length * 1e9:.0f} nm")
print(f"zero-bias barrier: {barrier0:.3f} eV")
print(f"gate capacitance: {CG * 100:.3f} uF/cm2")
print(f"drain capacitance: {CD * 100:.3f} uF/cm2")
print(f"source capacitance: {CS * 100:.3f} uF/cm2")
print(f"total capacitance: {Ctot * 100:.3f} uF/cm2")
print(f"density scale N2: {N2 / 1e4:.3e} cm^-2")
print(f"mean injection velocity: {v_thermal * 100:.3e} cm/s")
print(f"Boltzmann current prefactor: {J_prefactor:.1f} uA/um")
for VG in (0.0, 0.1, 0.2):
    U = barrier0 - node_potential(VG, VD_high)
    print(f"VG={VG:.1f} V, VD={VD_high:.1f} V: barrier {U:.4f} eV, "
          f"current {current(VG, VD_high) * 1e3:.4g} nA/um")
print(f"swing, formula: {S_formula:.2f} mV/decade")
print(f"swing, numerical: {S_numeric:.2f} mV/decade")
print(f"barrier fall at fixed gate: {barrier_slope:.2f} meV/V")
print(f"threshold current: {threshold_current * 1e3:.1f} nA/um")
for VD in (VD_low, VD_mid, VD_high):
    print(f"threshold gate voltage at VD={VD:.2f} V: "
          f"{1e3 * threshold(VD):.2f} mV")
print(f"gate shift, formula: {D_formula:.2f} mV/V")
print(f"gate shift, VD 0.20 to 0.70 V: {D_numeric:.2f} mV/V")
print(f"gate shift, VD 0.05 to 0.70 V: {D_low_numeric:.2f} mV/V")
print(f"thermal part of last shift: {thermal_term:.2f} mV/V")
print(f"near turn-on, VG={VG_near:.2f} V: barrier {barrier_near:.4f} eV")
print(f"near turn-on quantum capacitance: {CQ_near * 100:.4f} uF/cm2")
print(f"near turn-on charge factor: {charge_factor:.4f} (no unit)")
print(f"near turn-on degeneracy factor: {degeneracy_factor:.4f} (no unit)")
print(f"near turn-on swing, numerical: {S_near:.2f} mV/decade")
print(f"near turn-on swing, formula: {S_near_formula:.2f} mV/decade")
print(f"trap density: {trap_density:.1e} cm^-2 eV^-1")
print(f"trap capacitance: {Ctrap * 100:.3f} uF/cm2")
print(f"with traps: swing {S_trap:.2f} mV/decade, shift {D_trap:.2f} mV/V")
print(f"swing at {T_hot:.2f} K: {S_hot:.2f} mV/decade")
print(f"swing change for doubled mass: {S_heavy - S_numeric:.1e} mV/decade")
print(f"subband spacing: {subband_gap:.3f} eV")
print(f"second-subband Boltzmann factor: {np.exp(-subband_gap / vt):.1e}")
print(f"barrier at threshold, VD=0.70 V: {barrier_threshold:.4f} eV")
for length, gain, S_tunnel in tunnel_results:
    print(f"symmetric-barrier tunnelling at {length * 1e9:.0f} nm: current factor {gain:.3f}, "
          f"swing {S_tunnel:.2f} mV/decade")
print(f"mean drain-side field: {drain_field:.2f} MV/cm")
print(f"GaN breakdown field, rough: {breakdown_GaN:.0f} MV/cm")
print(f"band drop: {band_drop:.3f} eV; GaN gap, rough: {gap_GaN:.1f} eV")
print(f"gate leakage for 1% error at VG=0: {leak_limit:.1e} A/cm2")
print("done: every assertion held")
```

It prints:

```
gate coupling: 0.880; drain coupling: 0.035 (no unit)
source coupling: 0.085 (no unit)
temperature: 300 K; thermal voltage: 25.852 mV
ideal swing at unit gate coupling: 59.53 mV/decade
GaN mass, rough: 0.20 m0
equivalent oxide thickness: 1.0 nm
film thickness: 3.0 nm
gate length: 20 nm
zero-bias barrier: 0.450 eV
gate capacitance: 3.453 uF/cm2
drain capacitance: 0.137 uF/cm2
source capacitance: 0.334 uF/cm2
total capacitance: 3.924 uF/cm2
density scale N2: 2.160e+12 cm^-2
mean injection velocity: 1.203e+07 cm/s
Boltzmann current prefactor: 208.2 uA/um
VG=0.0 V, VD=0.7 V: barrier 0.4255 eV, current 0.0148 nA/um
VG=0.1 V, VD=0.7 V: barrier 0.3375 eV, current 0.4453 nA/um
VG=0.2 V, VD=0.7 V: barrier 0.2495 eV, current 13.39 nA/um
swing, formula: 67.64 mV/decade
swing, numerical: 67.64 mV/decade
barrier fall at fixed gate: 35.00 meV/V
threshold current: 10.0 nA/um
threshold gate voltage at VD=0.05 V: 221.85 mV
threshold gate voltage at VD=0.20 V: 211.31 mV
threshold gate voltage at VD=0.70 V: 191.41 mV
gate shift, formula: 39.77 mV/V
gate shift, VD 0.20 to 0.70 V: 39.80 mV/V
gate shift, VD 0.05 to 0.70 V: 46.83 mV/V
thermal part of last shift: 7.06 mV/V
near turn-on, VG=0.37 V: barrier 0.1008 eV
near turn-on quantum capacitance: 0.1330 uF/cm2
near turn-on charge factor: 1.0339 (no unit)
near turn-on degeneracy factor: 1.0072 (no unit)
near turn-on swing, numerical: 70.43 mV/decade
near turn-on swing, formula: 70.44 mV/decade
trap density: 1.0e+12 cm^-2 eV^-1
trap capacitance: 0.160 uF/cm2
with traps: swing 70.41 mV/decade, shift 39.80 mV/V
swing at 398.15 K: 89.78 mV/decade
swing change for doubled mass: 2.5e-04 mV/decade
subband spacing: 0.627 eV
second-subband Boltzmann factor: 3.0e-11
barrier at threshold, VD=0.70 V: 0.2571 eV
symmetric-barrier tunnelling at 20 nm: current factor 1.133, swing 68.53 mV/decade
symmetric-barrier tunnelling at 10 nm: current factor 1.729, swing 72.15 mV/decade
mean drain-side field: 0.96 MV/cm
GaN breakdown field, rough: 3 MV/cm
band drop: 0.957 eV; GaN gap, rough: 3.4 eV
gate leakage for 1% error at VG=0: 7.4e-04 A/cm2
done: every assertion held
```
